# Axial g-Tensor of a p-Like Silicon Dangling Bond: verification in Python

```python
"""
Result under test: g-tensor of one electron in a real s-p dangling bond.
  H = H0 + zeta l.s + mu_B B.(l + g_e s), l acting on the defect-atom p shell
  shift_perp = -2 zeta w_p G1                  (leading order)
  shift_par  = 0 at order zeta; zeta^2 w_p (G1^2 - g_e G2) at the next order
  Gk = sum over back-bond states n of c_n^2 / (E_n - E_0)^k
Symbols: zeta spin-orbit constant, w_p weight of p_z in the dangling bond,
c_n^2 weight of p_x in back-bond state n, D height of the back-bond centre
above the dangling-bond level E_0 = 0, V back-bond coupling. Energies in eV.
"""
from itertools import combinations
import numpy as np
import sympy as sp
from scipy import constants as const
from pyscf import gto, scf

g_e = -const.physical_constants["electron g factor"][0]
mu_B = const.physical_constants["Bohr magneton"][0]

# Orbital basis: s, px, py, pz, remote axial r, back-bond partners fx, fy
N_ORB = 7
P_SHELL = [1, 2, 3]
spin = [np.array([[0, 1], [1, 0]], complex) / 2,
        np.array([[0, -1j], [1j, 0]]) / 2,
        np.array([[1, 0], [0, -1]], complex) / 2]
L = []
for k in range(3):
    matrix = np.zeros((N_ORB, N_ORB), complex)
    for m in range(3):
        for j in range(3):
            matrix[P_SHELL[m], P_SHELL[j]] = -1j * int(sp.LeviCivita(k, m, j))
    L.append(matrix)

# Angular momentum matrices against differentiation of x_j f(r)
xyz = sp.symbols("x y z", positive=True)
radial = sp.exp(-sp.sqrt(sum(q**2 for q in xyz)))
for k in range(3):
    a, b = (k + 1) % 3, (k + 2) % 3
    for j in range(3):
        fn = xyz[j] * radial
        applied = -sp.I * (xyz[a] * sp.diff(fn, xyz[b])
                           - xyz[b] * sp.diff(fn, xyz[a]))
        expected = sum(sp.I * int(L[k][P_SHELL[m], P_SHELL[j]].imag) * xyz[m]
                       for m in range(3))
        assert sp.simplify(applied / radial - expected) == 0


def spin_orbit_hamiltonian(h_orb, l_ops, zeta):
    h = np.kron(h_orb, np.eye(2)).astype(complex)
    for k in range(3):
        h += zeta * np.kron(l_ops[k], spin[k])
    return h


def moments(l_ops):
    n = l_ops[0].shape[0]
    return [np.kron(l_ops[k], np.eye(2)) + g_e * np.kron(np.eye(n), spin[k])
            for k in range(3)]


def g_squared(h_orb, db, zeta):
    """g g^T from the moment matrices inside the dangling-bond doublet."""
    _, vec = np.linalg.eigh(spin_orbit_hamiltonian(h_orb, L, zeta))
    projector = np.kron(np.outer(db, db), np.eye(2))
    weight = np.einsum("ia,ij,ja->a", vec.conj(), projector, vec).real
    pair = vec[:, np.argsort(weight)[-2:]]
    m = [pair.conj().T @ op @ pair for op in moments(L)]
    return np.array([[2 * np.trace(m[i] @ m[j]).real for j in range(3)]
                     for i in range(3)])


def principal_g(h_orb, db, zeta):
    return np.sqrt(np.diag(g_squared(h_orb, db, zeta)))


def sum_over_states(h_orb, db, zeta):
    """Leading-order shift tensor as an explicit sum over orbitals."""
    energy, vec = np.linalg.eigh(h_orb)
    home = np.argmax(abs(vec.T @ db))
    shift = np.zeros((3, 3))
    for n in range(len(energy)):
        if n != home:
            el = np.array([vec[:, n] @ op @ db for op in L])
            shift -= 2 * zeta * np.outer(el.conj(), el).real / (
                energy[n] - energy[home])
    return shift


w_s, w_p, w_r = 0.1, 0.7, 0.2
zeta, D, V = 0.02, 1.0, 3.0


def silicon_model(centre, v_x, v_y):
    """Dangling bond at zero energy, two other axial states, back bonds."""
    db = np.zeros(N_ORB)
    db[[0, 3, 4]] = np.sqrt([w_s, w_p, w_r])
    start = np.column_stack([db[[0, 3, 4]], [1, 0, 0], [0, 0, 1]])
    q, _ = np.linalg.qr(start)
    h = np.zeros((N_ORB, N_ORB))
    h[np.ix_([0, 3, 4], [0, 3, 4])] = q @ np.diag([0.0, -8.0, 6.0]) @ q.T
    for p, f, v in ((1, 5, v_x), (2, 6, v_y)):
        h[p, p] = h[f, f] = centre
        h[p, f] = h[f, p] = v
    return h, db


h_si, db_si = silicon_model(D, V, V)
levels = np.array([D - V, D + V])
shares = np.array([0.5, 0.5])
G1 = np.sum(shares / levels)
G2 = np.sum(shares / levels**2)


def perp_formula(z, centre=D, v=V):
    return 2 * z * w_p * centre / (v**2 - centre**2)


def par_formula(z):
    return z**2 * w_p * (G1**2 - g_e * G2)


# Level sum against the closed back-bond form
assert abs(-2 * zeta * w_p * G1 - perp_formula(zeta)) < 1e-14

# Both formulas and their powers of zeta against diagonalization
small = 1e-3
shift_1 = principal_g(h_si, db_si, small) - g_e
shift_2 = principal_g(h_si, db_si, 2 * small) - g_e
assert abs(shift_1[0] - shift_1[1]) < 1e-11
assert abs(shift_1[0] / perp_formula(small) - 1) < 5e-3
assert abs(shift_1[2] / par_formula(small) - 1) < 5e-3
power_perp = np.log2(shift_2[0] / shift_1[0])
power_par = np.log2(shift_2[2] / shift_1[2])
assert abs(power_perp - 1) < 0.02 and abs(power_par - 2) < 0.02

# Sign rule: cancellation at D = 0, reversal for negative D
h_zero, db_zero = silicon_model(0.0, V, V)
cancelled = principal_g(h_zero, db_zero, small)[0] - g_e
assert abs(cancelled) < 5e-3 * (2 * small * w_p * 0.5 / V)
h_neg, db_neg = silicon_model(-D, V, V)
assert principal_g(h_neg, db_neg, small)[0] < g_e < g_e + shift_1[0]

# No symmetry at all: the leading-order shift still vanishes along the local p direction
rng = np.random.default_rng(1)
basis, _ = np.linalg.qr(rng.normal(size=(N_ORB, N_ORB)))
h_rand = basis @ np.diag([0.0, -6, -4, -2, 3, 4, 6]) @ basis.T
db_rand = basis[:, 0]
direction = db_rand[P_SHELL] / np.linalg.norm(db_rand[P_SHELL])
tiny = 1e-4
tensor = (g_squared(h_rand, db_rand, tiny) - g_e**2 * np.eye(3)) / (2 * g_e)
leading = sum_over_states(h_rand, db_rand, tiny)
size = np.linalg.norm(tensor)
assert np.linalg.norm(tensor - leading) < 5e-3 * size
axis_ratio = np.linalg.norm(tensor @ direction) / size
assert axis_ratio < 5e-3


def many_electron_splitting(h, electrons):
    """Gap of the two lowest states in the space of all determinants."""
    m = h.shape[0]
    dets = list(combinations(range(m), electrons))
    index = {d: i for i, d in enumerate(dets)}
    big = np.zeros((len(dets), len(dets)), complex)
    for col, det in enumerate(dets):
        for q in det:
            rest = [o for o in det if o != q]
            for p in range(m):
                if p in rest or h[p, q] == 0:
                    continue
                new = tuple(sorted(rest + [p]))
                sign = (-1) ** (det.index(q) + new.index(p))
                big[index[new], col] += sign * h[p, q]
    e = np.linalg.eigvalsh(big)
    return e[1] - e[0]


# Filled back bonds: five electrons in dangling bond plus back-bond orbitals
span = np.column_stack([db_si] + [np.eye(N_ORB)[:, i] for i in (1, 2, 5, 6)])
h_five = span.T @ h_si @ span
L_five = [span.T @ op @ span for op in L]
field_energy = 1e-3
h_so = spin_orbit_hamiltonian(h_five, L_five, zeta)
m_five = moments(L_five)
g_many_perp = many_electron_splitting(
    h_so + field_energy * m_five[0], 5) / field_energy
g_many_par = many_electron_splitting(
    h_so + field_energy * m_five[2], 5) / field_energy
g_exact = principal_g(h_si, db_si, zeta)
g_perp, g_par = g_exact[0], g_exact[2]
assert abs((g_many_perp - g_e) / perp_formula(zeta) - 1) < 0.05
assert abs((g_many_par - g_e) / par_formula(zeta) - 1) < 0.05
assert abs((g_perp - g_e) / perp_formula(zeta) - 1) < 0.05
assert abs((g_par - g_e) / par_formula(zeta) - 1) < 0.05

# Angular law from the level splitting in a tilted field
theta = np.radians(40)
m_full = moments(L)
h_tilt = spin_orbit_hamiltonian(h_si, L, zeta) + field_energy * (
    np.sin(theta) * m_full[0] + np.cos(theta) * m_full[2])
e_tilt = np.linalg.eigvalsh(h_tilt)
near = np.sort(e_tilt[np.argsort(abs(e_tilt))[:2]])
g_tilt = (near[1] - near[0]) / field_energy
g_law = np.hypot(g_par * np.cos(theta), g_perp * np.sin(theta))
assert abs(g_tilt - g_law) < 1e-6

# Resonance fields
frequency = 9.5e9
B_par = const.h * frequency / (g_par * mu_B) * 1e3
B_perp = const.h * frequency / (g_perp * mu_B) * 1e3

# Disorder and neglected effects
h_rh, db_rh = silicon_model(D, 1.05 * V, 0.95 * V)
g_rh = principal_g(h_rh, db_rh, zeta)
g_shifted = []
for centre in (D - 0.2, D + 0.2):
    h_c, db_c = silicon_model(centre, V, V)
    g_shifted.append(principal_g(h_c, db_c, zeta)[0])
neighbour_scale = 2 * zeta * w_r * shares[0] / abs(levels[0])

hartree_eV = const.physical_constants["Hartree energy in eV"][0]
kinetic = []
for name in ("cc-pvtz", "cc-pvqz"):
    atom = gto.M(atom="Si 0 0 0", basis=name, spin=2, verbose=0)
    mf = scf.ROHF(atom)
    mf.kernel()
    assert mf.converged
    c = mf.mo_coeff[:, mf.mo_occ == 1]
    t = np.einsum("ia,ij,ja->a", c, atom.intor("int1e_kin"), c)
    kinetic.append(t.mean() * hartree_eV)
assert abs(kinetic[1] / kinetic[0] - 1) < 0.02
rest_energy = const.m_e * const.c**2 / const.e
mass_shift = -g_e * kinetic[1] / rest_energy

print(f"free-electron g: {g_e:.6f}")
print(f"spin-orbit constant zeta: {zeta:.3f} eV")
print(f"weights s, p_z, remote: {w_s:.1f}, {w_p:.1f}, {w_r:.1f}")
print(f"back-bond centre D: {D:.1f} eV; coupling V: {V:.1f} eV")
print(f"bonding, antibonding level: {levels[0]:.1f}, {levels[1]:.1f} eV")
print(f"G1: {G1:.5f} 1/eV; G2: {G2:.5f} 1/eV^2")
print(f"bonding part of perp shift: {-2*zeta*w_p*shares[0]/levels[0]:.6f}")
print(f"antibonding part of perp shift: {-2*zeta*w_p*shares[1]/levels[1]:.6f}")
print(f"perp shift, leading formula: {perp_formula(zeta):.6f}")
print(f"perp shift, diagonalization: {g_perp-g_e:.6f}")
print(f"par shift, zeta^2 formula: {par_formula(zeta):.3e}")
print(f"par shift, diagonalization: {g_par-g_e:.3e}")
print(f"g_perp, g_par, diagonalization: {g_perp:.6f}, {g_par:.6f}")
print(f"mean of three principal g-values: {(2*g_perp+g_par)/3:.6f}")
print(f"fitted power of zeta, perp: {power_perp:.4f}; par: {power_par:.4f}")
print(f"random environment, axis shift / whole shift: {axis_ratio:.2e}")
print(f"  at zeta = {tiny:.1e} eV")
print(f"five-electron g_perp, g_par: {g_many_perp:.6f}, {g_many_par:.6f}")
print(f"g at 40 degrees, splitting: {g_tilt:.6f}; law: {g_law:.6f}")
print(f"spectrometer frequency: {frequency/1e9:.1f} GHz")
print(f"resonance field, B along axis: {B_par:.3f} mT")
print(f"resonance field, B across axis: {B_perp:.3f} mT")
print(f"field separation: {B_par-B_perp:.3f} mT")
print(f"Zeeman factor mu_B B at B_par: {mu_B*B_par*1e-3/const.e:.2e} eV")
print("couplings V_x, V_y changed by +5 %, -5 %:")
print(f"  g_xx, g_yy, g_zz: {g_rh[0]:.6f}, {g_rh[1]:.6f}, {g_rh[2]:.6f}")
print(f"g_perp for D = 0.8, 1.2 eV: {g_shifted[0]:.6f}, {g_shifted[1]:.6f}")
print(f"neighbour spin-orbit g-shift, rough guess from weights alone: {neighbour_scale:.4f}")
print(f"Si atom 3p kinetic energy, ROHF/cc-pVQZ: {kinetic[1]:.2f} eV")
print(f"  change from cc-pVTZ: {kinetic[1]-kinetic[0]:.3f} eV")
print(f"relativistic mass g-shift, estimate: {mass_shift:.2e}")
print("done: every assertion held")
```

Running it gives:

```
free-electron g: 2.002319
spin-orbit constant zeta: 0.020 eV
weights s, p_z, remote: 0.1, 0.7, 0.2
back-bond centre D: 1.0 eV; coupling V: 3.0 eV
bonding, antibonding level: -2.0, 4.0 eV
G1: -0.12500 1/eV; G2: 0.15625 1/eV^2
bonding part of perp shift: 0.007000
antibonding part of perp shift: -0.003500
perp shift, leading formula: 0.003500
perp shift, diagonalization: 0.003452
par shift, zeta^2 formula: -8.323e-05
par shift, diagonalization: -8.302e-05
g_perp, g_par, diagonalization: 2.005771, 2.002236
mean of three principal g-values: 2.004593
fitted power of zeta, perp: 0.9990; par: 1.9998
random environment, axis shift / whole shift: 5.46e-05
  at zeta = 1.0e-04 eV
five-electron g_perp, g_par: 2.005771, 2.002236
g at 40 degrees, splitting: 2.003698; law: 2.003698
spectrometer frequency: 9.5 GHz
resonance field, B along axis: 338.998 mT
resonance field, B across axis: 338.400 mT
field separation: 0.597 mT
Zeeman factor mu_B B at B_par: 1.96e-05 eV
couplings V_x, V_y changed by +5 %, -5 %:
  g_xx, g_yy, g_zz: 2.006208, 2.005403, 2.002235
g_perp for D = 0.8, 1.2 eV: 2.004957, 2.006705
neighbour spin-orbit g-shift, rough guess from weights alone: 0.0020
Si atom 3p kinetic energy, ROHF/cc-pVQZ: 25.53 eV
  change from cc-pVTZ: -0.061 eV
relativistic mass g-shift, estimate: -1.00e-04
done: every assertion held
```
